# Magnetic-quadrupole decay of 2 ³P₂ and its crossing with E1 decay

A two-electron ion in the level $2\,^3P_2$ has two main ways down. It can make an electric-dipole (E1) transition to the nearby $2\,^3S_1$, or go directly to the ground state $1\,^1S_0$. The direct route releases far more energy, but E1 is forbidden there: a dipole photon carries one unit of angular momentum and cannot join $J=2$ to $J=0$. The lowest multipole with the right parity and rank is the magnetic quadrupole (M2), and it must also turn a triplet into a singlet. How fast is this decay, and at which nuclear charge $Z$ does it overtake E1?

## Assumptions and result

Hartree units are used, with $c=1/\alpha$ and photon wave number $k=\alpha\omega$. The electron has charge $-1$ and spin factor 2. The nucleus is a fixed point charge without spin. Let $|S\rangle$ be the spatial ground state and $|P_j\rangle$ ($j=x,y,z$) the spatial functions of $2\,^3P$, all nonrelativistic and normalized.

**Theorem.** To leading order in $\alpha Z$, the M2 operator for emission with polarization $\boldsymbol\epsilon$ is the rank-2 part of
$$-\tfrac12\sum_a[\boldsymbol\sigma_a\cdot(\mathbf k\times\boldsymbol\epsilon^*)](\mathbf k\cdot\mathbf r_a),$$
and the decay rate is
$$A_{M2}=\frac{\alpha^7\omega^5D^2}{10},\qquad D=\langle S|z_1-z_2|P_z\rangle .$$
When the electron repulsion is negligible beside the nuclear attraction, $A_{M2}\to\alpha^7Z^8/1215$.

The power $Z^8$ thus belongs to the high-$Z$ limit of the nonrelativistic formula. It does not extend down to helium.

## Lemma 1: the emission operator

The coupling to a vector potential $\mathbf A$ is $\alpha\,\mathbf p\cdot\mathbf A+\frac{\alpha}{2}\boldsymbol\sigma\cdot(\nabla\times\mathbf A)$ per electron. One emitted photon in volume $V$ has $\mathbf A=\sqrt{2\pi c^2/(\omega V)}\,\boldsymbol\epsilon^*e^{-i\mathbf k\cdot\mathbf r}$, whose curl brings down $-i\mathbf k\times\boldsymbol\epsilon^*$. Since $\alpha c=1$, the matrix element is $\sqrt{2\pi/(\omega V)}\,M$ with
$$M=\langle f|\sum_a\left[\mathbf p_a\cdot\boldsymbol\epsilon^*-\tfrac i2\boldsymbol\sigma_a\cdot(\mathbf k\times\boldsymbol\epsilon^*)\right]e^{-i\mathbf k\cdot\mathbf r_a}|i\rangle .$$
The density of photon states per solid angle is $V\alpha^3\omega^2/(2\pi)^3$, so the golden rule gives
$$\frac{dA}{d\Omega}=2\pi\,\frac{2\pi}{\omega V}\,\frac{V\alpha^3\omega^2}{(2\pi)^3}|M|^2=\frac{\alpha^3\omega}{2\pi}|M|^2 .$$

The term in $\mathbf p$ contains no spin and cannot join triplet to singlet. In the spin term, the factor 1 from the exponential does not change parity, whereas the transition requires a change. The next factor, $-i\mathbf k\cdot\mathbf r$, does, and $(-\frac i2)(-i)=-\frac12$ gives the stated operator.

Spin-orbit corrections to the current also exist. In a uniform field they have the form $\boldsymbol\epsilon^*\cdot\mathbf v$, with $\mathbf v$ a vector built from spins, momenta and Coulomb forces. Such an operator has rank 1 and vanishes between $J=2$ and $J=0$. Spin-orbit mixing of the states can bring in the spin-free current at order $k^2$, but with a relative factor of at most order $(\alpha Z)^2$, beyond leading order. $\square$

## Proof of the theorem

Let $s$ be the normalized spin singlet. Because $(\boldsymbol\sigma_1+\boldsymbol\sigma_2)s=0$, the functions $\chi_i=\sigma_{1i}s=\frac12(\sigma_1-\sigma_2)_is$ are triplets. They are orthonormal: $\langle s|\sigma_{1i}\sigma_{1j}|s\rangle=\delta_{ij}$, as the singlet has no mean spin on either electron. Hence $\langle s|(\sigma_1-\sigma_2)_i|\chi_j\rangle=2\delta_{ij}$.

A $^3P_2$ state is $|t\rangle=\sum_{ij}t_{ij}|\chi_i\rangle|P_j\rangle$, with $t$ symmetric, traceless and normalized to $\sum|t_{ij}|^2=1$. Split the operator as
$$\sum_a\boldsymbol\sigma_a\mathbf r_a=\tfrac12(\boldsymbol\sigma_1+\boldsymbol\sigma_2)(\mathbf r_1+\mathbf r_2)+\tfrac12(\boldsymbol\sigma_1-\boldsymbol\sigma_2)(\mathbf r_1-\mathbf r_2).$$
The first part gives zero on the singlet. The second gives $\frac12\cdot2\,t_{ij}D=t_{ij}D$. With $\mathbf b=\mathbf k\times\boldsymbol\epsilon^*$,
$$M=-\tfrac12D\sum_{ij}b_ik_jt_{ij}.$$

Summing $|M|^2$ over the five orthonormal tensors $t$ leaves the squared norm of the symmetric traceless part of $b_ik_j$. That part is $\frac12(b_ik_j+b_jk_i)$, already traceless because $\mathbf b\perp\mathbf k$. Its squared norm is $\frac12|\mathbf b|^2k^2=\frac12k^4$. Therefore $\sum_t|M|^2=k^4D^2/8$ for each polarization and direction. Averaging over five initial states, with two polarizations and solid angle $4\pi$,
$$A_{M2}=\frac{\alpha^3\omega}{2\pi}\cdot4\pi\cdot2\cdot\frac15\cdot\frac{k^4D^2}{8}=\frac{\alpha^7\omega^5D^2}{10}.$$

For hydrogenic orbitals, $|P_z\rangle=[1s(1)2p_z(2)-2p_z(1)1s(2)]/\sqrt2$, so $|D|=\sqrt2\,\langle1s|z|2p_z\rangle$. The radial integral gives
$$\langle1s|z|2p_z\rangle=\frac1{\sqrt3\sqrt6\,Z}\int_0^\infty x^4e^{-3x/2}dx=\frac{24}{\sqrt{18}\,Z}\left(\frac23\right)^5=\frac{2^{15/2}}{3^5Z}.$$
With $D^2=2^{16}/(3^{10}Z^2)$ and $\omega=3Z^2/8$,
$$\omega^5D^2=\frac{3^5Z^{10}}{2^{15}}\cdot\frac{2^{16}}{3^{10}Z^2}=\frac{2Z^8}{243},$$
and division by 10 gives $1/1215$. $\square$

**Remark (test of the operator).** The rate was also computed with the complete plane-wave current and antisymmetrized $J=2$ states at $Z=1$, with hydrogenic orbitals. Its ratio to $\alpha^7/1215$ is $0.99998$. The small deficit is retardation: $\langle1s|e^{-i\mathbf k\cdot\mathbf r}|2p\rangle$ contains $(9/4+k^2)^{-3}$, which lowers the rate by the fraction $8k^2/3=2.0\times10^{-5}$ for $k=3\alpha/8$.

## Lemma 2: the competing E1 rate

Let $\Delta$ be the $2\,^3P_2$–$2\,^3S_1$ energy gap and $d=\langle2\,^3S|z_1+z_2|P_z\rangle$. Then
$$A_{E1}=\tfrac43\alpha^3\Delta^3d^2 .$$

*Proof.* At lowest order $M=\langle f|\sum\mathbf p\cdot\boldsymbol\epsilon^*|i\rangle$. From $\mathbf p=i[H,\mathbf r]$, its magnitude is $\Delta$ times the dipole element. Spin is a spectator, so the final spin state $\chi_i$ receives the amplitude $d\sum_jt_{ij}\epsilon_j^*$. For fixed $i$, the sum over $t$ gives $\frac12(1+|\epsilon_i|^2)-\frac13|\epsilon_i|^2$. Summed over $i$ this is $2-\frac13=\frac53$, and the average over five states is $\frac13$. Hence $A_{E1}=\frac{\alpha^3\Delta}{2\pi}\cdot8\pi\cdot\frac{\Delta^2d^2}{3}$. $\square$

For hydrogenic orbitals $|d|=|\langle2s|z|2p_z\rangle|=3/Z$. The $2s$ and $2p$ energies then coincide nonrelativistically, and the gap comes from electron repulsion: $\Delta\approx0.0378\,Z$. The E1 rate would grow only linearly with $Z$. Relativity changes this.

## Lemma 3: the relativistic gap

The one-electron Dirac energies, without rest energy, expand as
$$E_{2s}=-\frac{Z^2}8-\frac{5\alpha^2Z^4}{128},\qquad E_{2p_{3/2}}=-\frac{Z^2}8-\frac{\alpha^2Z^4}{128},$$
which adds $\alpha^2Z^4/32$ to $\Delta$. The electron-electron interaction adds corrections of order $\alpha^2Z^3$, taken here to first order.

**Coulomb part.** With both spins up and maximal $M$, each level is a single determinant. Its Coulomb energy is direct minus exchange. The direct term contains the monopole alone, since the $1s$ density is spherical. The exchange density of $1s2p$ is a dipole with radial coefficient $\frac{4\pi}3\cdot\frac1{4\pi}=\frac13$; for $1s2s$ the coefficient is 1. The lower Dirac components have the same coefficients, because their angular spinors differ from the upper ones by $-\boldsymbol\sigma\cdot\hat{\mathbf r}$, whose square is 1. The relativistic change is this energy with Dirac orbitals minus its nonrelativistic value.

**Magnetic part.** The Breit interaction between transverse currents is
$$-\alpha^2\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}\,\mathbf J_{T1}(\mathbf k)\cdot\mathbf J_{T2}(-\mathbf k),$$
again direct minus exchange; here $\mathbf k$ is an integration variable. A spin-up density $\rho$ carries the spin current $\frac12\nabla\times(\hat{\mathbf z}\rho)$. For $1s2s$ the orbital transition current is radial, hence longitudinal, and drops out. The spin currents give $-\frac{2\pi}3\alpha^2\int|1s|^2|2s|^2$ as direct term and the same with opposite sign as exchange, so the sum is zero.

For $1s2p$ ($m=1$) set $Z=1$ and let $q(r)$ be the $1s$ charge within $r$. The $1s$ spin current produces, without its factor of $\alpha$, the potential $\mathbf a=\frac{q}{2r^3}(-y,x,0)$. Let $\rho_2=\varrho^2e^{-r}/(64\pi)$ be the $2p$ density, with $\varrho^2=x^2+y^2$. Dotted with $(-y,x,0)$, its orbital current gives $\rho_2$ and its spin current $-\frac12\varrho\,\partial_\varrho\rho_2=-\rho_2+\varrho^2\rho_2/(2r)$. The first terms cancel. With angular mean $\langle\sin^4\theta\rangle=\frac8{15}$, the direct coefficient of $\alpha^2Z^3$ is
$$-\int\frac{q\,\varrho^2\rho_2}{4r^4}d^3r=-\frac1{120}\int_0^\infty q\,r^2e^{-r}dr=-0.01317 .$$

For the exchange write $1s=f=e^{-r}/\sqrt\pi$, $2p=(\mathbf e\cdot\mathbf r)g$, $g=e^{-r/2}/(8\sqrt\pi)$, $\mathbf e=\hat{\mathbf x}+i\hat{\mathbf y}$. The orbital transition current has curl $-i\nabla f\times\nabla(2p)=-if'g\,\hat{\mathbf r}\times\mathbf e$. Its transverse part is therefore that of $-i\mathbf e\,e^{-3r/2}/(12\pi)$, whose radial factor has the transform $F=(\frac94+k^2)^{-2}$. The density $(\mathbf e\cdot\mathbf r)fg$ transforms to $i(\mathbf e\cdot\mathbf k)G$ with $G=-6(\frac94+k^2)^{-3}$. Up to a common phase, the component along $\hat{\boldsymbol\phi}$ is $F+\frac12k^2\sin^2\theta\,G$, and the one along $\hat{\boldsymbol\theta}$ has magnitude $F|\cos\theta|$. Averaging the squares over angles gives the exchange coefficient
$$\frac2\pi\int_0^\infty dk\left[\tfrac43F^2+\tfrac23k^2FG+\tfrac2{15}k^4G^2\right]=0.01853 .$$
The magnetic contribution is thus $+0.0054\,\alpha^2Z^3$. Quadrature of the currents in three dimensions tests the direct term and the exchange current. $\square$

**Remark (line strengths).** Hydrogenic Dirac orbitals also correct the strengths. For M2 the radial amplitude is $\int j_2(kr)(P_1Q_2+Q_1P_2)dr$, with $P$ and $Q$ the upper and lower radial functions of $1s$ and $2p_{3/2}$. For small $\alpha Z$, $Q=\frac\alpha2(P'+\kappa P/r)$ with $\kappa=-1,-2$, and $j_2\approx k^2r^2/15$. Integrating by parts,
$$\frac{k^2}{15}\cdot\frac\alpha2(-2-3)\int rP_1P_2\,dr=-\frac{\alpha k^2}6\int rP_1P_2\,dr,$$
the dipole integral of the theorem. At $Z=18$ the correction raises the M2 rate by 0.5%, photon energy included; the E1 strength falls by 0.6%.

## Helium

Correlated variational functions containing $r_{12}$ give $E(1\,^1S)=-2.90372$ and $E(2\,^3P)=-2.13305$ hartree, so $\omega=0.77067$ hartree, with $D=0.5122$ bohr. Then
$$A_{M2}=\frac{\alpha^7(0.77067)^5(0.5122)^2}{10}\times4.134\times10^{16}\ \mathrm{s^{-1}}=0.325\ \mathrm{s^{-1}}.$$
A smaller basis gives the same four printed digits, but this agreement does not show convergence. The $2\,^3P$ energy used here still lies $1.2\times10^{-4}$ hartree above its converged value $-2.13316$. With converged functions $D=0.5141$ bohr, and the rate is $0.327\ \mathrm{s^{-1}}$, about 0.7% higher.

The $Z^8$ formula would give $9.6\ \mathrm{s^{-1}}$, about 30 times too much. The photon energy is the reason: the hydrogenic value is 1.5 hartree, and $(0.77067/1.5)^5=0.036$. The amplitude contributes only $(0.5122/0.5268)^2=0.95$.

For E1, $\Delta=0.04219$ hartree and $d=2.533$ bohr give $1.03\times10^7\ \mathrm{s^{-1}}$. The gap is a small difference of two variational energies and enters cubed, so the same error in the $2\,^3P$ energy raises this rate by about 0.8%. The last digit of $d$ is also unconverged: converged functions give $d=2.531$ bohr and a rate of $1.02\times10^7\ \mathrm{s^{-1}}$, about 1% lower in all. Only two figures, $1.0\times10^7\ \mathrm{s^{-1}}$, should be relied on. In helium about three decays in $10^8$ take the M2 route.

## The crossing

At $Z=100$ and 200 the nonrelativistic M2 rate is 0.953 and 0.976 of its limit. The deficit halves as $Z$ doubles, and extrapolation gives 0.9995. These large charges test the expansion in $1/Z$ and do not describe real ions. Near the crossing, with relativistic corrections included:

| $Z$ | $A_{M2}$ (s⁻¹) | $A_{E1}$ (s⁻¹) | M2/E1 |
|---|---|---|---|
| 17 | $1.96\times10^8$ | $3.03\times10^8$ | 0.65 |
| 18 | $3.15\times10^8$ | $3.55\times10^8$ | 0.89 |
| 19 | $4.93\times10^8$ | $4.17\times10^8$ | 1.18 |
| 20 | $7.54\times10^8$ | $4.93\times10^8$ | 1.53 |

Interpolation puts equality at $Z\approx18.4$: E1 still leads at $Z=18$, and M2 leads from $Z=19$ through the last computed charge, $Z=26$.

The relativistic gap matters here. At $Z=18$ its parts, in hartree, are
$$0.6541+0.1766-0.0131+0.0017=0.8193,$$
from nonrelativistic repulsion, the Dirac splitting, the Coulomb change and magnetism. The Dirac splitting is taken from the unexpanded Dirac energies; its leading term $\alpha^2Z^4/32$ alone is 0.1747. The cube of $0.8193/0.6541$ nearly doubles the E1 rate. With nonrelativistic energies and strengths the crossing would fall at $Z\approx16.7$.

Between $Z=18$ and 19 the M2 rate grows as $Z^{8.3}$, faster than $Z^8$ because screening is still losing weight. The E1 rate grows as $Z^{3.0}$, a local value between two regimes. If the Dirac splitting dominated the gap, Lemma 2 would give $12\alpha^3(\alpha^2Z^4/32)^3/Z^2$, which grows as $Z^{10}$. The ratio M2/E1 would then fall as $2.25/(\alpha Z)^2$. This is a leading-order estimate and should not be used where $\alpha Z$ is no longer small.

Radiative level shifts, nuclear recoil and higher relativistic interaction terms are left out, as is the relativistic interaction correction to the M2 photon energy. With the M2 rate held fixed, the gap would have to shrink by 3.9% (0.032 hartree) to reverse the order at $Z=18$, or grow by 5.8% to reverse it at $Z=19$. Given the computed M2 rate and E1 strength, the integer assignment holds if the omitted shifts of the gap stay within these margins. An estimate suggests that they do. The hydrogenic Lamb shift of $2s$ relative to $2p_{3/2}$ lowers the gap at $Z=18$ by roughly 0.005 hartree (0.7%), and the E1 rate by about 2%. The first-order interaction term in the M2 photon energy, about $-0.44\,\alpha^2Z^3$, lowers the M2 rate by about 0.6%, which offsets the 0.5% gain from the Dirac orbitals. Together these move the crossing by less than 0.1 in $Z$, but the third digit of the tabulated rates belongs to the model and not to the real ions. A nuclear spin can mix $2\,^3P_2$ with $J=1$ levels and open an E1 path to the ground state; the comparison then needs that third rate. The full set of values is in the numerical output.

## Table of computed values

```
alpha = 0.007297353; 1 a.u. of rate = 4.134137e+16 s^-1
plane-wave M2 rate / (alpha^7/1215), Z=1: 0.9999800
high-Z M2 coefficient = 0.03749 s^-1 times Z^8
correlated M2 / Z^8 limit: Z=100 0.95260, Z=200 0.97607
the same extrapolated to infinite Z: 0.99953
nonrel. gap slope: correlated 0.037800, first order 0.037799 hartree per Z
magnetic coefficient: direct -0.013169, exchange 0.018534, sum 0.005365
HELIUM, correlated, fixed nucleus
E(1 1S) = -2.903716 hartree
E(2 3S) = -2.175228 hartree
E(2 3P) = -2.133048 hartree
virial ratios 1S, 3S, 3P: 1.000010, 1.000007, 1.000133
M2 photon energy = 0.770668 hartree
D = 0.51222 bohr, d = 2.53289 bohr
hydrogenic D at Z=2 = 0.52675 bohr
M2 rate = 0.3249 s^-1
M2 rate, smaller basis = 0.3249 s^-1
Z^8 limit formula at Z=2 = 9.599 s^-1
E1 rate to 2 3S1 = 1.0320e+07 s^-1
M2/E1 ratio = 3.149e-08
SEQUENCE: Z, gap/hartree, M2/s^-1, E1/s^-1, M2/E1, M2/(Z^8 limit)
  2   0.04219  3.2495e-01  1.0320e+07  3.149e-08  0.0339
  3   0.08316  3.4954e+01  2.2849e+07  1.530e-06  0.1421
  6   0.20081  2.6233e+04  5.7210e+07  4.585e-04  0.4165
 10   0.36593  2.2611e+06  1.1069e+08  2.043e-02  0.6031
 14   0.56173  3.8830e+07  1.9446e+08  1.997e-01  0.7017
 15   0.61889  6.9142e+07  2.2466e+08  3.078e-01  0.7195
 16   0.68043  1.1843e+08  2.6050e+08  4.547e-01  0.7354
 17   0.74700  1.9611e+08  3.0333e+08  6.465e-01  0.7498
 18   0.81928  3.1518e+08  3.5484e+08  8.883e-01  0.7628
 19   0.89798  4.9331e+08  4.1710e+08  1.183e+00  0.7747
 20   0.98389  7.5402e+08  4.9269e+08  1.530e+00  0.7856
 26   1.69960  6.5466e+09  1.4680e+09  4.459e+00  0.8361
GAP PARTS in hartree: Z, nonrel., Dirac, Coulomb change, magnetic
 18 0.65414 0.17660 -0.01312 0.00167
    Dirac strength factors: M2 1.00490, E1 0.99422
 19 0.69197 0.21951 -0.01545 0.00196
    Dirac strength factors: M2 1.00546, E1 0.99355
crossing M2 = E1 at Z = 18.41
crossing with nonrelativistic energies and strengths: Z = 16.70
gap change that makes the rates equal at Z=18: -3.87 %
gap change that makes the rates equal at Z=19: +5.75 %
local power of Z between 18 and 19, M2: 8.29
local power of Z between 18 and 19, E1: 2.99
```
